\section*{How an Oxide Capacitance Error Propagates into Extracted MOS Conductance}

\section{Problem}

A metal--oxide--silicon capacitor carries a small alternating voltage of angular frequency $\omega$. Its linear equivalent circuit is the oxide capacitance $C_{ox}$ in series with a branch of admittance $Y_p=G_p+i\omega C_p$, which contains the silicon and the interface traps. The meter reports the whole device as a capacitance $C$ in parallel with a conductance $G$,
\begin{equation}
Y_m=G+i\omega C .
\end{equation}
All quantities are per unit area and the time factor is $e^{i\omega t}$. The oxide does not leak, and series resistance is absent or has already been removed from the data.

To find $G_p$ one must supply a value of $C_{ox}$. Suppose that this value is $(1+\varepsilon)C_{ox}$ instead of $C_{ox}$, while $C$, $G$ and $\omega$ stay fixed.

(a) Show that for small measured conductance and small $\varepsilon$
\begin{equation}
\frac{\delta G_p}{G_p}=-\frac{2C}{C_{ox}-C}\,\varepsilon ,
\label{eq:claim}
\end{equation}
and state what ``small'' means in both places.

(b) Evaluate the error near accumulation, where $C$ approaches $C_{ox}$.

(c) Apply the result to 10 nm of SiO$_2$ on n-type silicon with $10^{16}$ donors per cm$^3$, at 300 K and 100 kHz.

The algebra contains no physical constants until the silicon model of part (c), so it reads the same in atomic units and in engineering units.

\section{First estimate by scaling}

Let the voltage amplitude be $V$ across the device and $V_p$ across the branch. When losses are small, the circuit is nearly a capacitive divider. The current is about $\omega CV$, so the oxide takes the voltage $CV/C_{ox}$ and the branch keeps
\begin{equation}
\frac{V_p}{V}\approx 1-\frac{C}{C_{ox}}=\frac{C_{ox}-C}{C_{ox}} .
\end{equation}
All the power is lost in the branch. Equating $GV^2/2$ to $G_pV_p^2/2$ gives
\begin{equation}
G_p\approx G\left(\frac{V}{V_p}\right)^2 .
\label{eq:power}
\end{equation}
Near accumulation $V_p$ is proportional to a small difference of two large capacitances. An error $\varepsilon C_{ox}$ in one of them changes the difference by the fraction $\varepsilon C_{ox}/(C_{ox}-C)$. Because $G_p$ varies as the inverse square of the difference, the estimate is
\begin{equation}
\frac{\delta G_p}{G_p}\sim-\frac{2C_{ox}}{C_{ox}-C}\,\varepsilon .
\label{eq:estimate}
\end{equation}
This ignores the change of $C_{ox}$ where it does not appear in the difference. The sign is already clear: too large an oxide capacitance assigns too much voltage to the branch, and therefore too small a conductance.

\section{Exact solution}

\subsection{Extraction of the branch}

Series impedances add, so
\begin{equation}
\frac1{Y_p}=\frac1{Y_m}-\frac1{i\omega C_{ox}}
=\frac{i\omega C_{ox}-Y_m}{i\omega C_{ox}Y_m}.
\label{eq:imp}
\end{equation}
Write $D=C_{ox}-C$. Inversion gives
\begin{equation}
Y_p=\frac{i\omega C_{ox}(G+i\omega C)}{-G+i\omega D}.
\end{equation}
Multiply numerator and denominator by $-G-i\omega D$. The denominator becomes $G^2+\omega^2D^2$. In the numerator,
\begin{align}
(G+i\omega C)(-G-i\omega D)
&=-G^2+\omega^2CD-i\omega G(C+D)\nonumber\\
&=-G^2+\omega^2CD-i\omega GC_{ox}.
\end{align}
The remaining factor $i\omega C_{ox}$ exchanges real and imaginary parts, with the result
\begin{align}
G_p&=\frac{\omega^2C_{ox}^2G}{G^2+\omega^2D^2},
\label{eq:gp}\\
C_p&=C_{ox}\frac{\omega^2CD-G^2}{G^2+\omega^2D^2}.
\label{eq:cp}
\end{align}

The natural measure of the conductance is $g=G/(\omega D)$. For $g\ll1$, with $x=C/C_{ox}$,
\begin{equation}
G_p\simeq\frac{G}{(1-x)^2},
\label{eq:small}
\end{equation}
which is the power argument of Eq.~(\ref{eq:power}).

\subsection{The logarithmic derivative}

Define $S=\partial\ln G_p/\partial\ln C_{ox}$ at fixed $C$, $G$ and $\omega$, so that $\delta G_p/G_p=S\varepsilon$ to first order. In Eq.~(\ref{eq:gp}), $C_{ox}^2$ contributes 2. Since $\partial D/\partial C_{ox}=1$, the denominator contributes the second term below:
\begin{align}
S&=2-\frac{2\omega^2DC_{ox}}{G^2+\omega^2D^2}
=2-\frac{2C_{ox}/D}{1+g^2}\nonumber\\
&=\frac{-2C/D+2g^2}{1+g^2}.
\label{eq:S}
\end{align}
The last line uses $2-2C_{ox}/D=2(D-C_{ox})/D=-2C/D$. Letting $g\to0$ proves Eq.~(\ref{eq:claim}), with the coefficient
\begin{equation}
S_0=-\frac{2C}{C_{ox}-C}=-\frac{2x}{1-x}.
\end{equation}

The error of this limit follows by subtraction:
\begin{equation}
S-S_0=\frac{2g^2-S_0g^2}{1+g^2}
=\frac{2g^2}{(1-x)(1+g^2)},
\end{equation}
because $2-S_0=2/(1-x)$. Relative to $|S_0|$ this is $g^2/[x(1+g^2)]$. The conductance is thus small enough when $g^2\ll x$ and $g\ll1$.

\subsection{Meaning in terms of the branch}

Dividing Eq.~(\ref{eq:cp}) by $C_{ox}$, and its numerator and denominator by $\omega^2D^2$, gives $C_p/C_{ox}=(C/D-g^2)/(1+g^2)$. Comparison with Eq.~(\ref{eq:S}) shows that
\begin{equation}
S=-\frac{2C_p}{C_{ox}}
\label{eq:identity}
\end{equation}
for any $g$. The same result comes directly from Eq.~(\ref{eq:imp}). A fractional change $\varepsilon$ of $C_{ox}$ changes $1/Y_p$ by $\varepsilon/(i\omega C_{ox})$, hence
\begin{equation}
\delta Y_p=-\frac{Y_p^2\,\varepsilon}{i\omega C_{ox}},\qquad
Y_p^2=G_p^2-\omega^2C_p^2+2i\omega G_pC_p .
\end{equation}
Only the imaginary part of $Y_p^2$ contributes to the real part of $\delta Y_p$, which is $-2G_pC_p\varepsilon/C_{ox}$.

The sensitivity is therefore twice the ratio of branch to oxide capacitance. For a given oxide and few traps the ratio is lower in depletion than in accumulation, but a thick oxide, with its small $C_{ox}$, can make it large even in depletion. In accumulation the silicon capacitance is large, little voltage falls across the branch, and an oxide error matters more.

To express $g$ through the branch, use $Y_m=i\omega C_{ox}Y_p/(i\omega C_{ox}+Y_p)$:
\begin{equation}
-G+i\omega D=i\omega C_{ox}-Y_m
=\frac{-\omega^2C_{ox}^2}{G_p+i\omega(C_{ox}+C_p)}.
\end{equation}
Taking the ratio of real to imaginary parts on both sides yields
\begin{equation}
g=\frac{G_p/\omega}{C_{ox}+C_p}.
\end{equation}
Approaching accumulation does not by itself violate $g\ll1$: if $G_p/\omega$ does not grow, the larger $C_p$ makes $g$ smaller. The approach $C\to C_{ox}$ at fixed $G$ is a different limit, in which $g$ grows without bound. A branch with positive capacitance cannot reach it: by Eq.~(\ref{eq:cp}), $C_p$ is negative once $\omega^2CD<G^2$, and $S$ then tends to $+2$.

\subsection{Near accumulation and finite errors}

Put $d=1-x$. Then
\begin{equation}
S_0=-\frac{2(1-d)}d=-\frac2d+2 .
\end{equation}
At small $g$ a derivative is useful only if $\varepsilon$ is small compared with $d$. For a finite error, $x$ in Eq.~(\ref{eq:small}) becomes $x/(1+\varepsilon)$, and $1-x/(1+\varepsilon)=(d+\varepsilon)/(1+\varepsilon)$. The ratio of new to correct $G_p$ is
\begin{equation}
r=\left[\frac{(1+\varepsilon)d}{d+\varepsilon}\right]^2
=\left[\frac{1+\varepsilon}{1+\varepsilon/d}\right]^2 .
\label{eq:finite}
\end{equation}
Expanding $(1+\varepsilon)^2=1+2\varepsilon+\varepsilon^2$ and $(1+\varepsilon/d)^{-2}=1-2\varepsilon/d+3\varepsilon^2/d^2+\cdots$ gives
\begin{equation}
r=1+S_0\varepsilon+\left(1-\frac4d+\frac3{d^2}\right)\varepsilon^2+\cdots .
\end{equation}
For small $d$ the quadratic term is about $-3\varepsilon/(2d)$ times the linear one. This gives the second condition, $|\varepsilon|\ll d$. The quadratic term is then positive, so it weakens the fall of $G_p$ for positive $\varepsilon$ and strengthens its rise for negative $\varepsilon$.

For errors of one per cent in $C_{ox}$, Eq.~(\ref{eq:finite}) gives
\begin{center}
\begin{tabular}{cccc}
$C/C_{ox}$ & $S_0$ & $\varepsilon=+1\%$ & $\varepsilon=-1\%$\\
\hline
0.50 & $-2$ & $-1.95\%$ & $+2.05\%$\\
0.80 & $-8$ & $-7.5\%$ & $+8.6\%$\\
0.90 & $-18$ & $-15.7\%$ & $+21.0\%$\\
0.95 & $-38$ & $-29\%$ & $+53\%$\\
0.98 & $-98$ & $-55\%$ & $+292\%$
\end{tabular}
\end{center}
The last two columns are changes of $G_p$ relative to its correct value. In the last row $\varepsilon/d$ is already $\pm0.5$, and the linear law has failed.

At $\varepsilon=-d$ the assumed oxide capacitance equals $C$, and Eq.~(\ref{eq:finite}) diverges. The condition of small conductance has failed there, since the new $D$ is zero. Equation~(\ref{eq:gp}) with $C_{ox}$ replaced by $C$ gives the finite value $\omega^2C^2/G$. If the assumed value is lower still, Eq.~(\ref{eq:gp}) continues to return a positive $G_p$, but Eq.~(\ref{eq:cp}) returns a negative $C_p$. For silicon and traps with positive capacitance, that sign reveals the wrong $C_{ox}$. At small $g$ it changes only when $\varepsilon$ is near or below $-d$, so smaller negative errors and all positive ones leave $C_p$ positive.

\section{The oxide on n-type silicon}

\subsection{Model of the branch}

Let $\psi$ be the surface potential, positive in accumulation, and $v=q\psi/k_BT$. With Boltzmann statistics, ionized donors of density $N$ and no holes, Poisson's equation is $v''=e^v-1$. Distance is measured towards the surface in units of $L=\sqrt{\epsilon_{Si}k_BT/(q^2N)}$. Multiplying by $v'$ and integrating from the neutral bulk gives $v'^2=2(e^v-v-1)$. The silicon charge is $\epsilon_{Si}k_BT|v'|/(qL)$ in magnitude, and the magnitude of its derivative with respect to $\psi$ is
\begin{equation}
C_s=\frac{\epsilon_{Si}}L\frac{|e^v-1|}{\sqrt{2(e^v-v-1)}} .
\end{equation}
At $v=0$ its limit is $\epsilon_{Si}/L$.

A trap level with equilibrium occupation $f$ captures electrons at the rate $c\,n_s(1-f)$ and emits them at a rate proportional to $f$. Here $n_s=Ne^v$ is the surface electron density, and $\tau=1/(c\,n_s)$. Equilibrium fixes the emission coefficient at $(1-f)/(f\tau)$. Capture and emission together relax a change of occupation at the rate $1/\tau+(1-f)/(f\tau)=1/(f\tau)$. Since $\delta n_s=n_sq\,\delta\psi/k_BT$,
\begin{equation}
\left(i\omega+\frac1{f\tau}\right)\delta f
=\frac{1-f}{\tau}\,\frac{q\,\delta\psi}{k_BT}.
\end{equation}
The current per trap is $i\omega q\,\delta f$. For a uniform density $D_{it}$ of levels per energy, replace $dE$ by $k_BT\,df/[f(1-f)]$, taken positive. The sum over levels is
\begin{equation}
Y_{it}=i\omega q^2D_{it}\int_0^1\frac{df}{1+i\omega\tau f}
=\frac{q^2D_{it}}{\tau}\ln(1+i\omega\tau).
\end{equation}
Thus $G_p=(q^2D_{it}/2\tau)\ln(1+\omega^2\tau^2)$ and $C_p=C_s+q^2D_{it}\arctan(\omega\tau)/(\omega\tau)$.

The inputs are $D_{it}=10^{11}$ cm$^{-2}$eV$^{-1}$ and $c$ equal to a cross-section of $10^{-16}$ cm$^2$ times a speed of $10^7$ cm/s. The relative permittivities are 3.9 and 11.7, which give $C_{ox}=0.3453\ \mu$F/cm$^2$.

\subsection{Numbers}

With capacitances in $\mu$F/cm$^2$ and $G_p$ in S/cm$^2$, the model gives
\begin{center}
\begin{tabular}{ccccc}
$\psi$ (V) & $C_p$ & $C$ & $G_p$ & $S_0$\\
\hline
$-0.09$ & 0.118 & 0.0882 & $4.0\times10^{-3}$ & $-0.69$\\
0.00 & 0.269 & 0.1513 & $3.2\times10^{-4}$ & $-1.56$\\
0.05 & 0.547 & 0.2117 & $4.6\times10^{-5}$ & $-3.17$\\
0.10 & 1.296 & 0.2727 & $6.6\times10^{-6}$ & $-7.51$\\
0.15 & 3.300 & 0.3126 & $9.6\times10^{-7}$ & $-19.1$
\end{tabular}
\end{center}

At $\psi=0.15$ V, $D=0.3453-0.3126=0.0327\ \mu$F/cm$^2$ and
\begin{equation}
S_0=-\frac{2(0.3126)}{0.0327}=-19.1,\qquad
-\frac{2C_p}{C_{ox}}=-\frac{2(3.300)}{0.3453}=-19.1 .
\end{equation}
An oxide capacitance 1\% too high lowers the extracted $G_p$ by 16.5\%; one 1\% too low raises it by 22.5\%. At fixed permittivity, 1\% is only 0.1 nm of oxide thickness.

The largest $g$ among these five points is 0.0139, at $\psi=-0.09$ V, where $x=0.2553$. The expected relative departure from $S_0$ is $0.0139^2/0.2553=7.6\times10^{-4}$. Numerical differentiation of the complex extraction gives $-0.6853$ against $S_0=-0.6858$, in agreement with this small correction.

\subsection{Using the accumulation reading as the oxide value}

Suppose that $C$ at $\psi=0.15$ V is taken for $C_{ox}$. It is 9.47\% too low in this classical model. This bias is only weak accumulation: a reading at higher field lies closer to $C_{ox}$, though it still falls short, by a fraction of about $C_{ox}/C_s$ that is smaller for a thicker oxide. At 3.6 MV/cm classical Fermi statistics leave it 2.3\% low, and quantum confinement raises this to about 4.5\% for an impenetrable oxide wall, or 4.1\% for a 3.1 eV barrier. At $\psi=-0.09$ V, where $d=0.7447$, Eq.~(\ref{eq:finite}) gives
\begin{equation}
r=\left[\frac{0.9053\times0.7447}{0.7447-0.0947}\right]^2=1.076 .
\end{equation}
The extracted $G_p$ is 7.6\% too high; the linear law predicts 6.5\%. The same substitution at $\psi=0.15$ V itself lands on $D=0$, and no useful conductance can be extracted there.

A common scale error behaves differently. If $C$ and $C_{ox}$ are both multiplied by the same factor at fixed $G$, $x$ is unchanged and so is Eq.~(\ref{eq:small}). If $G$ carries the same factor, as with a common gain or area error, $G_p$ is multiplied by that factor without amplification. Among errors of the capacitances, what is amplified near accumulation is the error of the ratio $C/C_{ox}$. A phase error $\phi$ of the meter is a separate matter: it shifts $G$ by about $\omega C\phi$, and $10^{-4}$ rad changes $G_p$ by 0.25\% at $\psi=-0.09$ V, 10\% at 0 and 190\% at 0.05 V.

\section{Comparison of estimate and solution}

At small $g$ the scaling coefficient in Eq.~(\ref{eq:estimate}) is $-2/d$, and the solution is $-2/d+2$. They differ by 2, the contribution of $C_{ox}^2$ in the numerator of Eq.~(\ref{eq:gp}). Their ratio is $C_{ox}/C$:
\begin{center}
\begin{tabular}{cccc}
$\psi$ (V) & estimate & solution & ratio\\
\hline
$-0.09$ & $-2.69$ & $-0.69$ & 3.9\\
0.15 & $-21.1$ & $-19.1$ & 1.10
\end{tabular}
\end{center}
The estimate is good near accumulation, where the small difference controls the error. At $\psi=-0.09$ V the contributions $-2.69$ and $+2$ cancel in large part, and the estimate is about four times too large.

\section{The real device}

The example lies in the regime of thermal SiO$_2$ on silicon, but its trap parameters are rough and a well-annealed interface can have a trap density nearer $10^{10}$ cm$^{-2}$eV$^{-1}$. The trap formula also assumes a uniform surface potential. Averaging $Y_{it}$ over a Gaussian spread of $2k_BT/q$ lowers $G_p$ at $\psi=-0.09$ V by about 40\%, while the change in trap capacitance alone leaves $S$ there near $-0.685$. The same spread raises the mean $C_s$ by about 16\%, which moves $S$ to between $-0.75$ and $-0.79$, depending on how the patches are averaged. The assumption that fails most severely is zero series resistance. A 0.5 mm wafer with a rough mobility of 1200 cm$^2$/Vs has $R_s=0.026\ \Omega\,$cm$^2$ if the gate is much wider than the wafer is thick. Under a small gate the current spreads, and $R_s$ per gate area is lower, about $0.002\ \Omega\,$cm$^2$ for a dot of 100 $\mu$m diameter; the wide-gate value is used first. In accumulation it adds a conductance of about $\omega^2C^2R_s=1.0\times10^{-3}$ S/cm$^2$, whereas the traps give $G=8.6\times10^{-9}$ S/cm$^2$. The uncorrected reading is $1.2\times10^5$ times the trap signal, so the value $S=-19$ describes error propagation there, not a practical trap measurement. At $\psi=-0.09$ V the same resistance raises $G$ by about 4\%, more than the 0.7\% change of $G_p$ caused by a 1\% error in $C_{ox}$. For the 100 $\mu$m dot the accumulation reading is still about $10^4$ times the trap signal, but the rise at $\psi=-0.09$ V is only 0.3\%, less than that change. This holds for $D_{it}=10^{11}$ cm$^{-2}$eV$^{-1}$; at $10^{10}$ the rise is 2.4\% for the dot and 31\% for the wide gate, both above the 0.6\% caused by a 1\% error in $C_{ox}$. Removing $R_s$ does not rescue the accumulation point, where the trap conductance is only $4\times10^{-8}\,\omega C$. A 1\% residue of $R_s$ is still 90 to 1200 times the trap signal, and an oxide loss tangent of $10^{-5}$ would give 200 times. The intermediate points are affected too: at $\psi=0$, 0.05 and 0.10 V the wide-gate $R_s$ adds 2.4, 67 and 2600 times the trap conductance, and the dot value adds 0.19, 5 and 200 times.

The silicon model also affects the number assigned to a given surface potential. At $\psi=0.15$ V, Fermi statistics change $S$ from $-19.1$ to $-18.6$. Electron waves nearly vanish at the oxide wall, which leaves a layer of reduced density. The wall is taken here as impenetrable; a 3.1 eV barrier with an oxide mass of $0.42m_e$ would shorten the layer below by about 0.3 nm. A zero-field estimate averaged over the valleys of a (100) surface gives 2.0 nm; placed in series with $C_s$ at equal silicon charge, it changes $S$ to about $-12$. The layer then drops a further 0.03 V, so this state has $\psi\approx0.18$ V; with $\psi$ held at 0.15 V the charge is smaller and $S$ is about $-9$. A self-consistent Schr\"odinger--Poisson solution gives $-13$ at equal charge and $-10$ at $\psi=0.15$ V; the finite barrier makes both values more negative by about 0.5. This shows the order of the effect, since the accumulation field also reshapes the layer. At 400 K and equal silicon charge, the classical model gives $-14$; at 400 K and equal $\psi$ it gives $-8$. These changes act through $C_p$: at a given measured $C/C_{ox}$ and small $g$, Eq.~(\ref{eq:claim}) is unaltered.

The oxide field at $\psi=0.15$ V, from the silicon charge, is 0.48 MV/cm, far below a rough breakdown field of 10 MV/cm. For a rough barrier of 3.1 eV and a tunnelling mass of $0.42m_e$, the direct-tunnelling factor is about $10^{-51}$ at zero field and $10^{-49}$ at this field, so neglecting that leakage is safe here. An oxide thin or defective enough to conduct needs its own parallel conductance in the circuit, and the extraction in Eq.~(\ref{eq:imp}) must then be changed.

\section*{Computed results}
\begin{verbatim}
General table, small conductance
C/Cox  S=dlnGp/dlnCox  dGp(+1%)  dGp(-1%)
0.50     -2.00     -1.95 %      2.05 %
0.80     -8.00     -7.47 %      8.60 %
0.90    -18.00    -15.69 %     21.00 %
0.95    -38.00    -29.16 %     53.14 %
0.98    -98.00    -54.66 %    292.04 %
Example: SiO2 on n-type Si, rough typical values
oxide thickness 10.0 nm, temperature 300 K
donors 1.0e+16 cm^-3, frequency 100 kHz
trap density 1.0e+11 cm^-2 eV^-1
capture cross-section 1.0e-16 cm^2, speed 1.0e+07 cm/s
relative permittivity: oxide 3.9, Si 11.7
Cox = 0.3453 uF/cm^2
1% of oxide thickness = 0.10 nm
psi(V)  Cp(uF/cm2)  C(uF/cm2)  C/Cox  Gp(S/cm2)  G(S/cm2)
-0.09  0.1183  0.0882  0.2553  4.049e-03  2.246e-03
 0.00  0.2694  0.1513  0.4382  3.156e-04  9.961e-05
 0.05  0.5472  0.2117  0.6131  4.572e-05  6.843e-06
 0.10  1.2964  0.2727  0.7897  6.609e-06  2.924e-07
 0.15  3.3000  0.3126  0.9053  9.553e-07  8.573e-09
psi(V)  w*tau  g  S simple  S numerical  dGp(+1%)  dGp(-1%)
-0.09  2.04e+00  1.39e-02  -0.6858  -0.6853  -0.68 %  0.70 %
 0.00  6.28e-02  8.17e-04  -1.5602  -1.5602  -1.53 %  1.59 %
 0.05  9.08e-03  8.15e-05  -3.1695  -3.1695  -3.07 %  3.28 %
 0.10  1.31e-03  6.41e-06  -7.5087  -7.5087  -7.04 %  8.04 %
 0.15  1.90e-04  4.17e-07  -19.1130  -19.1130  -16.54 %  22.51 %
Using C at psi = 0.15 V as Cox:
error of Cox -9.47 %
error of Gp at psi = -0.09 V 7.58 %
first-order estimate 6.49 %
Neglected effects (accumulation means psi = 0.15 V)
wafer 0.5 mm, mobility 1200 cm2/Vs (rough)
series resistance 0.0260 ohm cm^2
depletion: G with resistance 2.326e-03 S/cm^2, ratio to trap G 1.04
accumulation: G with resistance 1.003e-03 S/cm^2, ratio to trap G 1.17e+05
accumulation trap loss G/(wC) = 4.36e-08
S, classical -19.11; Fermi statistics -18.56
dead layer: heavy 1.12 nm, light 2.47 nm, mean 2.02 nm
S with mean dead layer -11.69
S at 400 K, equal charge -14.43
silicon charge 0.1668 uC/cm^2
oxide field 0.483 MV/cm; breakdown 10 MV/cm (rough)
barrier 3.1 eV, tunnel mass 0.42 me (rough)
log10 tunnelling factor -50.8
\end{verbatim}
